# Boundary-diffusion creep of an oxide and its dependence on grain size: a numerical check

```python
"""Boundary-diffusion (Coble) creep of an oxide M_a O_b.
Result under test:
    rate = 40 * stress * delta * Om * Da / (kT * d**3),  1/Da = a/D_M + b/D_O
rate: uniaxial strain rate; d: grain diameter; delta: boundary width;
Om: volume per formula unit; D_M, D_O: boundary diffusivities of the ions.
The number 40 belongs to spherical grains with freely sliding boundaries.
Tension is positive. P2 is the second Legendre polynomial of cos(theta).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid, quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.spatial import cKDTree

# ---------- inputs: rough typical values for fine-grained alumina ----------
T = 1473.0                  # K
stress = 100e6              # Pa
d = 1.0e-6                  # m
delta = 1.0e-9              # m
D_M, D_O = 1e-14, 1e-15     # m2/s, boundary diffusivities (Al, O)
L_M, L_O = 1e-20, 1e-22     # m2/s, lattice diffusivities (Al, O)
a, b = 2, 3                 # formula Al2O3
density = 3990.0            # kg/m3
molar_mass = 0.10196        # kg/mol
young = 340e9               # Pa, hot modulus
activation = 4.3            # eV, boundary diffusion
p_out, p_in = 0.2, 1e-26    # bar, oxygen pressure on both sides of a scale
kT = const.k * T
Om = molar_mass / (density * const.N_A)
Om_O = Om / b               # volume per oxygen ion


def creep_rate(size, s=stress):
    Da = 1 / (a / D_M + b / D_O)
    return 40 * s * delta * Om * Da / (kT * size**3)


# ---------- coupled ion fluxes with an explicit electric field ----------
def coupled_diffusivity(grad_mu_O):
    """Solve for flux, metal potential gradient and field (charges +3, -2).
    Diffusivities in 1e-15 m2/s; total formula potential gradient is -1."""
    dm, do = D_M / 1e-15, D_O / 1e-15
    matrix = np.array([[1, dm, 3 * dm], [1, 0, -2 * do], [0, a, 0]], float)
    right = np.array([0, -do * grad_mu_O, -1 - b * grad_mu_O])
    return np.linalg.solve(matrix, right)[0] * 1e-15


D_num = coupled_diffusivity(0.0)
Da = 1 / (a / D_M + b / D_O)
for g in (0.0, -0.7, 2.5):   # the split between the ions must not matter
    assert abs(coupled_diffusivity(g) / Da - 1) < 1e-10

# ---------- spherical grain: integrate the conservation law ----------
R = d / 2
theta = np.linspace(0, np.pi, 20001)
sn, cs = np.sin(theta), np.cos(theta)
trial = 1e-6                                        # 1/s, imposed strain rate
opening = trial * d * (cs**2 - 0.5 * sn**2)         # n.E.n times d
mobility = delta * D_num * Om / kT
inflow = cumulative_trapezoid(opening * sn, theta, initial=0)
slope = np.zeros_like(theta)
slope[1:-1] = -R**2 * inflow[1:-1] / (mobility * sn[1:-1])
normal = cumulative_trapezoid(slope, theta, initial=0)
area = 2 * np.pi * R**2 * sn
volume = 4 * np.pi * R**3 / 3
applied = trapezoid(normal * (cs**2 - sn**2 / 2) * R * area, theta) / volume
K_sphere = trial * kT * d**3 / (applied * delta * D_num * Om)
assert abs(K_sphere / 40 - 1) < 1e-5
assert abs(trial / creep_rate(d, applied) - 1) < 1e-5
work_boundary = 0.5 * trapezoid(normal * opening * area, theta)
assert abs(work_boundary / (applied * trial * volume) - 1) < 1e-5
amplitude_ratio = (normal[0] - normal[len(theta) // 2]) / 1.5 / applied
assert abs(amplitude_ratio - 5 / 3) < 1e-4

# ---------- crude balance: stress difference equal to applied stress -------
theta0 = np.arccos(1 / np.sqrt(3))                  # P2 = 0 on this circle
moved = 2 * quad(lambda t: 0.5 * (1.5 * np.cos(t)**2 - 0.5)
                 * 2 * np.pi * 0.25 * np.sin(t), 0, theta0)[0]
assert abs(moved - np.pi / (6 * np.sqrt(3))) < 1e-10
crossing = 2 * np.pi * np.sin(theta0) / (np.pi / 4)  # two circles / arc
K_crude = 0.5 * crossing / moved                    # boundary shared by two
assert abs(K_crude - 24 * np.sqrt(2) / np.pi) < 1e-9


# ---------- space-filling cubes: finite volumes on the cube surface --------
def cube_rate(side, n):
    """Strain rate per unit stress for unit mobility, cube edge = side."""
    h = side / n
    u = (np.arange(n) + 0.5) * h - side / 2
    p, q = [m.ravel() for m in np.meshgrid(u, u)]
    points, axis = [], []
    for ax in range(3):
        for sign in (-1, 1):
            face = np.empty((n * n, 3))
            face[:, ax] = sign * side / 2
            face[:, (ax + 1) % 3], face[:, (ax + 2) % 3] = p, q
            points.append(face)
            axis += [ax] * (n * n)
    points, axis = np.vstack(points), np.array(axis)
    pairs = cKDTree(points).query_pairs(1.05 * h, output_type='ndarray')
    i, j = pairs.T
    N = len(points)
    assert len(pairs) == 2 * N                      # four neighbours each
    link = coo_matrix((np.ones(len(i)), (i, j)), shape=(N, N))
    link = (link + link.T).tocsr()
    lap = (diags(np.asarray(link.sum(axis=1)).ravel()) - link).tocsc()
    source = np.where(axis == 2, 1.0, -0.5) * side * h**2
    field = np.zeros(N)
    field[1:] = spsolve(lap[1:, 1:], source[1:])    # first cell held at zero
    return 1 / (field[axis == 2].mean() - field[axis != 2].mean())


K_cube = cube_rate(1.0, 40)
assert abs(cube_rate(1.0, 20) / K_cube - 1) < 0.01  # grid error
power = np.log2(cube_rate(2.0, 20) / cube_rate(1.0, 20))
assert abs(power + 3) < 1e-6
odd = np.arange(1, 60, 2)
square_mean = (1 - 192 / np.pi**5 * np.sum(np.tanh(odd * np.pi / 2)
               / odd**5.0)) / 12
K_low, K_high = 12.0, 1 / (square_mean + 1 / 24)
assert K_low < K_cube < K_high
K_cube_equal = K_cube * 6 / np.pi                   # same volume as sphere
assert 0.5 < K_cube_equal / 40 < 2

# ---------- lattice path through the same sphere ----------
x, y, z = sp.symbols('x y z', real=True)
inner = (2 * z**2 - x**2 - y**2) / 2                # amplitude 1, radius 1
assert sum(sp.diff(inner, v, 2) for v in (x, y, z)) == 0
radial = sum(v * sp.diff(inner, v) for v in (x, y, z))
growth = float(sp.simplify(radial / inner))         # strain rate, R = 1
mean_stress = quad(lambda c: (1.5 * c**2 - 0.5) * (c**2 - (1 - c**2) / 2)
                   * 2 * np.pi, -1, 1)[0] / (4 * np.pi / 3)
K_lattice = growth * 2**2 / mean_stress
assert abs(K_lattice - 40 / 3) < 1e-9
both_M, both_O = L_M + 3 * delta * D_M / d, L_O + 3 * delta * D_O / d
rate_both = (K_lattice * stress * Om / (kT * d**2)
             / (a / both_M + b / both_O))
rate = creep_rate(d)
lattice_gain = rate_both / rate - 1
assert 0 < lattice_gain < 0.01

# ---------- finite stress: vacancy concentration follows exp(s) ----------
c, wt = np.polynomial.legendre.leggauss(60)
P2 = 1.5 * c**2 - 0.5


def finite_stress_factor(s):
    """Rate over linear rate; s = stress * volume / kT (tension)."""
    def excess(B):
        return 1.5 * np.sum(wt * P2 * np.log1p(B * P2)) - s
    B = brentq(excess, 1e-12, 1.5, xtol=1e-15)
    level = np.exp(s / 3 - 0.5 * np.sum(wt * np.log1p(B * P2)))
    return level * B / (5 * s / 3)


assert abs((finite_stress_factor(1e-3) - 1) / (4e-3 / 7) - 1) < 0.01
s_example = stress * Om_O / kT
factor_stress = finite_stress_factor(s_example)
assert abs(factor_stress - 1) < 0.1

# ---------- other neglected effects ----------
# Full Young modulus. Freely sliding boundaries soften the elastic response:
# for spherical grains (Poisson ratio 0.24) the effective modulus is about
# 0.59 of it, which lengthens the relaxation time to about 190 s.
elastic_time = stress / (young * rate)
T_cool = T - 100
cooling = (T / T_cool) * np.exp(-activation * const.e / const.k
                                * (1 / T_cool - 1 / T))
drive_stress = stress * Om_O / const.e
drive_oxygen = 0.5 * kT * np.log(p_out / p_in) / const.e
assert drive_oxygen > 10 * drive_stress

print("INPUTS (rough typical values, alumina)")
print(f"temperature                       {T:.0f} K")
print(f"thermal energy kT                 {kT / const.e:.4f} eV")
print(f"stress                            {stress / 1e6:.0f} MPa")
print(f"grain diameter                    {d * 1e6:.1f} um")
print(f"boundary width                    {delta * 1e9:.1f} nm")
print(f"boundary diffusivity Al           {D_M:.1e} m2/s")
print(f"boundary diffusivity O            {D_O:.1e} m2/s")
print(f"lattice diffusivity Al            {L_M:.1e} m2/s")
print(f"lattice diffusivity O             {L_O:.1e} m2/s")
print(f"density                           {density:.0f} kg/m3")
print(f"molar mass                        {molar_mass * 1e3:.2f} g/mol")
print(f"Young modulus                     {young / 1e9:.0f} GPa")
print(f"activation energy                 {activation:.1f} eV")
print(f"oxygen pressure outside, inside   {p_out:.1f}, {p_in:.0e} bar")
print("COEFFICIENTS")
print(f"crude balance                     {K_crude:.2f}")
print(f"sphere, numerical                 {K_sphere:.4f}")
print(f"P2 amplitude / applied stress     {amplitude_ratio:.4f}")
print(f"cube, on edge length              {K_cube:.2f}")
print(f"cube bounds                       {K_low:.2f} to {K_high:.2f}")
print(f"cube, on equal-volume diameter    {K_cube_equal:.1f}")
print(f"cube / sphere at equal volume     {K_cube_equal / K_sphere:.2f}")
print(f"power of grain size, cubes        {power:.4f}")
print(f"lattice path, sphere              {K_lattice:.3f}")
print("EXAMPLE")
print(f"volume per formula unit           {Om * 1e27:.5f} nm3")
print(f"volume per oxygen ion             {Om_O * 1e27:.5f} nm3")
print(f"coupled diffusivity Da            {Da:.3e} m2/s")
print(f"slow-oxygen limit D_O/3           {D_O / b:.3e} m2/s")
print(f"strain rate                       {rate:.3e} 1/s")
print(f"strain in one hour                {rate * 3600 * 100:.3f} %")
print(f"strain rate at 0.5 um             {creep_rate(0.5e-6):.3e} 1/s")
print(f"strain rate at 2.0 um             {creep_rate(2e-6):.3e} 1/s")
print("NEGLECTED EFFECTS")
print(f"strain rate with cube coefficient {rate * K_cube_equal / 40:.3e} 1/s")
print(f"lattice diffusion adds            {lattice_gain * 100:.4f} %")
print(f"stress * volume / kT              {s_example:.4f}")
print(f"finite-stress factor              {factor_stress:.4f}")
print(f"elastic strain, full modulus      {stress / young * 100:.4f} %")
print(f"relaxation time, full modulus     {elastic_time:.0f} s")
print(f"rate factor at {T_cool:.0f} K             {cooling:.4f}")
print(f"stress drive per oxygen ion       {drive_stress:.5f} eV")
print(f"oxygen-potential drop, scale      {drive_oxygen:.2f} eV")
print(f"ratio of the two drives           {drive_oxygen / drive_stress:.0f}")
print("all tests passed")
```

Running it gives:

```
INPUTS (rough typical values, alumina)
temperature                       1473 K
thermal energy kT                 0.1269 eV
stress                            100 MPa
grain diameter                    1.0 um
boundary width                    1.0 nm
boundary diffusivity Al           1.0e-14 m2/s
boundary diffusivity O            1.0e-15 m2/s
lattice diffusivity Al            1.0e-20 m2/s
lattice diffusivity O             1.0e-22 m2/s
density                           3990 kg/m3
molar mass                        101.96 g/mol
Young modulus                     340 GPa
activation energy                 4.3 eV
oxygen pressure outside, inside   0.2, 1e-26 bar
COEFFICIENTS
crude balance                     10.80
sphere, numerical                 40.0000
P2 amplitude / applied stress     1.6667
cube, on edge length              12.56
cube bounds                       12.00 to 13.02
cube, on equal-volume diameter    24.0
cube / sphere at equal volume     0.60
power of grain size, cubes        -3.0000
lattice path, sphere              13.333
EXAMPLE
volume per formula unit           0.04243 nm3
volume per oxygen ion             0.01414 nm3
coupled diffusivity Da            3.125e-16 m2/s
slow-oxygen limit D_O/3           3.333e-16 m2/s
strain rate                       2.608e-06 1/s
strain in one hour                0.939 %
strain rate at 0.5 um             2.087e-05 1/s
strain rate at 2.0 um             3.260e-07 1/s
NEGLECTED EFFECTS
strain rate with cube coefficient 1.564e-06 1/s
lattice diffusion adds            0.0052 %
stress * volume / kT              0.0696
finite-stress factor              1.0404
elastic strain, full modulus      0.0294 %
relaxation time, full modulus     113 s
rate factor at 1373 K             0.0910
stress drive per oxygen ion       0.00883 eV
oxygen-potential drop, scale      3.70 eV
ratio of the two drives           419
all tests passed
```
